# Linear-Response Hubbard Parameter and the Subtraction of Band-Structure Curvature: a program that tests the result

```python
"""Linear-response Hubbard parameter: U = inverse(chi0) - inverse(chi).
chi0: d-occupation response to a level shift at frozen potential (1/eV).
chi: the same response after self-consistency (1/eV).
Model: spinless d-p orbitals, Kohn-Sham Hamiltonian h (eV), and energy
E = Tr(rho h) + (1/2) dn.F.dn, with dn measured from the ground state of h.
F is the interaction kernel (eV). Independent test: U = L^T W L, where L is
the charge pattern per unit d occupation and W is F screened at fixed d
occupations. Parameters are illustrative choices, not fitted to a real oxide.
EPS screens only the Coulomb tail and is not a measured permittivity.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # eV nm
SPLIT, HOP, BOND, EPS = 4.0, 1.3, 0.20, 3.0         # eV, eV, nm, 1
F_D, F_P = 6.0, 5.0                                # on-site kernels, eV
CELLS, TEMP = 8, 1300.0                            # 1, K


def kernel(distance, onsite, eps):
    """Ohno interpolation between on-site value and Coulomb tail."""
    mean = (onsite[:, None] + onsite[None, :]) / 2
    return 1 / np.sqrt(1 / mean**2 + (eps * distance / COULOMB)**2)


def ring(cells, hop=HOP, bond=BOND, eps=EPS, split=SPLIT):
    """Even-numbered orbitals are d, odd-numbered orbitals are p."""
    size = 2 * cells
    index = np.arange(size)
    h = np.diag(np.where(index % 2 == 0, split, 0.0))
    for i in range(size):
        j = (i + 1) % size
        h[i, j] = h[j, i] = hop
    steps = abs(index[:, None] - index[None, :])
    distance = bond * np.minimum(steps, size - steps)
    onsite = np.where(index % 2 == 0, F_D, F_P)
    return h, kernel(distance, onsite, eps)


def cluster(directions, relative_hops):
    """One d orbital at the origin with p ligands around it."""
    places = BOND * np.vstack([np.zeros(3), np.array(directions, float)])
    size = len(places)
    h = np.zeros((size, size))
    h[0, 0] = SPLIT
    h[0, 1:] = h[1:, 0] = HOP * np.array(relative_hops)
    distance = np.linalg.norm(places[:, None] - places[None, :], axis=2)
    onsite = np.array([F_D] + [F_P] * (size - 1))
    return h, kernel(distance, onsite, EPS)


def occupations(h, electrons):
    vectors = np.linalg.eigh(h)[1]
    return np.sum(vectors[:, :electrons]**2, axis=1)


def bare_response(h, electrons):
    """Sum over occupied-to-empty transitions."""
    levels, v = np.linalg.eigh(h)
    pair = v[:, :electrons, None] * v[:, None, electrons:]
    gaps = levels[None, electrons:] - levels[:electrons, None]
    pair = pair.reshape(len(h), -1)
    return -2 * (pair / gaps.ravel()) @ pair.T


def scf_occupations(h, f, electrons, shift):
    reference = occupations(h, electrons)
    n = reference.copy()
    for _ in range(3000):
        potential = shift + f @ (n - reference)
        new = occupations(h + np.diag(potential), electrons)
        if np.max(abs(new - n)) < 1e-12:
            return new
        n = n + 0.4 * (new - n)
    raise RuntimeError("self-consistency not reached")


def measured_response(h, f, electrons, sites, step=2e-3):
    """Central differences of occupations obtained by diagonalization."""
    columns = []
    for site in sites:
        shift = np.zeros(len(h))
        shift[site] = step
        up = scf_occupations(h, f, electrons, shift)
        down = scf_occupations(h, f, electrons, -shift)
        columns.append((up - down)[sites] / (2 * step))
    return np.array(columns).T


def hubbard(chi0, f, sites):
    """Return U, bare curvature and total curvature, all matrices in eV."""
    chi = np.linalg.solve(np.eye(len(f)) - chi0 @ f, chi0)
    block = np.ix_(sites, sites)
    bare, full = np.linalg.inv(chi0[block]), np.linalg.inv(chi[block])
    return bare - full, -bare, -full


def dressed_interaction(chi0, f, sites):
    pattern = chi0[:, sites] @ np.linalg.inv(chi0[np.ix_(sites, sites)])
    rest = chi0 - pattern @ chi0[sites, :]
    screened = f @ np.linalg.inv(np.eye(len(f)) - rest @ f)
    return pattern.T @ screened @ pattern, pattern


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


# Main ring: responses measured by diagonalization against the formulas.
h, f = ring(CELLS)
d_sites = np.arange(0, 2 * CELLS, 2)
chi0_all = bare_response(h, CELLS)
chi0 = measured_response(h, 0 * f, CELLS, d_sites)
chi = measured_response(h, f, CELLS, d_sites)
assert np.allclose(chi0, chi0_all[np.ix_(d_sites, d_sites)], atol=1e-6)
assert np.max(np.linalg.eigvalsh((chi0 + chi0.T) / 2)) < 0
assert np.max(np.linalg.eigvalsh((chi + chi.T) / 2)) < 0
u_matrix = np.linalg.inv(chi0) - np.linalg.inv(chi)
u_dressed, pattern = dressed_interaction(chi0_all, f, d_sites)
assert np.allclose(u_matrix, u_dressed, atol=2e-3)
u_main = u_matrix[0, 0]
u_single = 1 / chi0[0, 0] - 1 / chi[0, 0]
single_dressed = dressed_interaction(chi0_all, f, np.array([0]))[0][0, 0]
assert abs(u_single - single_dressed) < 2e-3

# Removing the interaction curvature on one site restores its bare response.
f_corrected = f.copy()
f_corrected[0, 0] -= u_single
chi_corrected = measured_response(h, f_corrected, CELLS, np.array([0]))[0, 0]
assert abs(chi_corrected - chi0[0, 0]) < 1e-5
assert abs(chi[0, 0] - chi0[0, 0]) > 1e-3

# Energy curvature by constrained minimization, without any probe field.
# Two electrons in three orbitals are described by one hole vector.
h3, f3 = cluster([[0, 0, 1], [0, 0, -1]], [1.0, 0.7])
reference3 = occupations(h3, 2)


def constrained_energy(n_d, interacting):
    def energy(angle):
        hole = np.array([np.sqrt(1 - n_d), np.sqrt(n_d) * np.cos(angle),
                         np.sqrt(n_d) * np.sin(angle)])
        change = 1 - hole**2 - reference3
        band = np.trace(h3) - hole @ h3 @ hole
        return band + interacting * 0.5 * change @ f3 @ change
    return minimize_scalar(energy, bounds=(0.01, np.pi / 2 - 0.01),
                           method="bounded", options={"xatol": 1e-10}).fun


def energy_curvature(interacting, step=5e-4):
    e = [constrained_energy(reference3[0] + k * step, interacting)
         for k in (-1, 0, 1)]
    return (e[0] - 2 * e[1] + e[2]) / step**2


curve_band, curve_total = energy_curvature(0), energy_curvature(1)
first = np.array([0])
chi0_3 = measured_response(h3, 0 * f3, 2, first)[0, 0]
chi_3 = measured_response(h3, f3, 2, first)[0, 0]
assert abs(curve_band + 1 / chi0_3) < 5e-3
assert abs(curve_total + 1 / chi_3) < 5e-3
assert abs(curve_total - curve_band - (1 / chi0_3 - 1 / chi_3)) < 5e-3

# Weak hopping: band curvature diverges, U tends to a finite charge energy.
weak = 0.05
h_w, f_w = ring(CELLS, hop=weak)
u_w, bare_w, _ = hubbard(bare_response(h_w, CELLS), f_w, d_sites)
bare_limit = SPLIT**3 / (4 * weak**2)
u_limit = f[0, 0] - 2 * f[0, 1] + (f[1, 1] + f[1, 3]) / 2
assert abs(bare_w[0, 0] / bare_limit - 1) < 0.02
assert abs(u_w[0, 0] - u_limit) < 0.03

# Hopping scan at fixed interaction kernel.
scan = []
for hop in (0.7, 1.0, 1.3):
    h_s, f_s = ring(CELLS, hop=hop)
    u_s, bare_s, full_s = hubbard(bare_response(h_s, CELLS), f_s, d_sites)
    scan.append((hop, bare_s[0, 0], full_s[0, 0], u_s[0, 0]))
assert abs(scan[0][2] - scan[2][2]) > 5 * abs(scan[0][3] - scan[2][3])

# Oxygen vacancy: one p orbital and its electron are removed.
keep = np.delete(np.arange(2 * CELLS), 1)
h_v, f_v = h[np.ix_(keep, keep)], f[np.ix_(keep, keep)]
d_v = np.where(keep % 2 == 0)[0]
near, far = 0, CELLS // 2
chi0_v = bare_response(h_v, CELLS - 1)
u_v, bare_v, full_v = hubbard(chi0_v, f_v, d_v)
chi0_fd = measured_response(h_v, 0 * f_v, CELLS - 1, d_v)
chi_fd = measured_response(h_v, f_v, CELLS - 1, d_v)
u_v_fd = np.linalg.inv(chi0_fd) - np.linalg.inv(chi_fd)
assert np.allclose(u_v, u_v_fd, atol=5e-3)
h_pot = h_v.copy()
for site in d_v[:2]:
    h_pot[site, site] -= 1.0
u_pot = hubbard(bare_response(h_pot, CELLS - 1), f_v, d_v)[0][near, near]


# Sizes of neglected effects.
def ring_u(cells=CELLS, **changes):
    h_n, f_n = ring(cells, **changes)
    sites = np.arange(0, 2 * cells, 2)
    return hubbard(bare_response(h_n, cells), f_n, sites)[0][0, 0]


u_large = ring_u(cells=24)
u_hot = ring_u(bond=1.01 * BOND, hop=HOP * 1.01**-3.5)
u_eps2, u_eps4 = ring_u(eps=2.0), ring_u(eps=4.0)
exchange = 3.0
h_minor = ring(CELLS, split=SPLIT + exchange)[0]
chi0_spins = chi0_all + bare_response(h_minor, CELLS)
u_spins = hubbard(chi0_spins, f, d_sites)[0][0, 0]
big = 0.5
chi0_big = measured_response(h, 0 * f, CELLS, first, big)[0, 0]
chi_big = measured_response(h, f, CELLS, first, big)[0, 0]
u_big = 1 / chi0_big - 1 / chi_big
h_2, f_2 = cluster([[0, 0, 1], [0, 0, -1]], [1, 1])
h_6, f_6 = cluster([[0, 0, 1], [0, 0, -1], [1, 0, 0], [-1, 0, 0],
                    [0, 1, 0], [0, -1, 0]], [1, 1, -.5, -.5, -.5, -.5])
u_two = hubbard(bare_response(h_2, 2), f_2, first)[0][0, 0]
u_six = hubbard(bare_response(h_6, 6), f_6, first)[0][0, 0]
levels = np.linalg.eigvalsh(h)
gap = levels[CELLS] - levels[CELLS - 1]
thermal = sc.k * TEMP / sc.e

print(f"ring: {CELLS} d-p cells, {CELLS} electrons, one spin channel")
print(f"d-p splitting {SPLIT} eV, hopping {HOP} eV, bond {BOND} nm")
print(f"on-site kernels d {F_D} eV, p {F_P} eV, permittivity {EPS}")
show("kernel between neighbouring d and p", f[0, 1], "eV")
show("kernel between neighbouring p and p", f[1, 3], "eV")
show("d occupation", occupations(h, CELLS)[0], "electrons")
show("bare response chi0, same site", chi0[0, 0], "1/eV", 6)
show("self-consistent response chi, same site", chi[0, 0], "1/eV", 6)
show("matrix: band curvature", -np.linalg.inv(chi0)[0, 0], "eV")
show("matrix: total curvature", -np.linalg.inv(chi)[0, 0], "eV")
show("matrix: U from measured responses", u_main, "eV")
show("matrix: U from dressed interaction", u_dressed[0, 0], "eV")
show("matrix: U in joule (units of 1e-19 J)", u_main * sc.e * 1e19,
     "1e-19 J")
show("matrix: intersite d-d element", u_matrix[0, 1], "eV")
show("charge pattern on each neighbouring p", pattern[1, 0], "electrons")
show("single site: band curvature", -1 / chi0[0, 0], "eV")
show("single site: total curvature", -1 / chi[0, 0], "eV")
show("single site: U", u_single, "eV")
show("response after U correction", chi_corrected, "1/eV", 6)
show("cluster: band curvature by minimization", curve_band, "eV")
show("cluster: total curvature by minimization", curve_total, "eV")
show("cluster: U by minimization", curve_total - curve_band, "eV")
show("cluster: U by response", 1 / chi0_3 - 1 / chi_3, "eV")
show("weak hopping used", weak, "eV", 2)
show("weak hopping: band curvature", bare_w[0, 0], "eV", 1)
show("weak hopping: band curvature limit", bare_limit, "eV", 1)
show("weak hopping: U", u_w[0, 0], "eV")
show("weak hopping: U limit", u_limit, "eV")
for hop, bare_s, full_s, u_s in scan:
    print(f"hopping {hop} eV: band {bare_s:.3f}, total {full_s:.3f}, "
          f"U {u_s:.3f} eV")
for name, k in (("beside vacancy", near), ("far from vacancy", far)):
    print(f"{name}: band {bare_v[k, k]:.3f}, total {full_v[k, k]:.3f}, "
          f"U {u_v[k, k]:.3f} eV")
show("beside vacancy, adjacent d levels lowered 1 eV: U", u_pot, "eV")
show("24-cell ring: U", u_large, "eV")
show("single-site U with probe of +/-0.5 eV", u_big, "eV")
show(f"minority spin added, d level {exchange} eV higher: U", u_spins, "eV")
show("cluster with two ligands: U", u_two, "eV")
show("cluster with six ligands: U", u_six, "eV")
show("bond 1 percent longer, hopping as length^-3.5: U", u_hot, "eV")
show("tail permittivity 2, on-site kernels fixed: U", u_eps2, "eV")
show("tail permittivity 4, on-site kernels fixed: U", u_eps4, "eV")
show("model band gap", gap, "eV")
show(f"thermal energy at {TEMP:.0f} K", thermal, "eV")
print(f"carrier factor exp(-gap/2kT): {np.exp(-gap / (2 * thermal)):.2e}")
print("all good")
```

Printed output:

```
ring: 8 d-p cells, 8 electrons, one spin channel
d-p splitting 4.0 eV, hopping 1.3 eV, bond 0.2 nm
on-site kernels d 6.0 eV, p 5.0 eV, permittivity 3.0
kernel between neighbouring d and p: 2.1996 eV
kernel between neighbouring p and p: 1.1668 eV
d occupation: 0.1155 electrons
bare response chi0, same site: -0.036957 1/eV
self-consistent response chi, same site: -0.031619 1/eV
matrix: band curvature: 27.1433 eV
matrix: total curvature: 31.7209 eV
matrix: U from measured responses: 4.5776 eV
matrix: U from dressed interaction: 4.5776 eV
matrix: U in joule (units of 1e-19 J): 7.3341 1e-19 J
matrix: intersite d-d element: 0.1517 eV
charge pattern on each neighbouring p: -0.4620 electrons
single site: band curvature: 27.0588 eV
single site: total curvature: 31.6261 eV
single site: U: 4.5673 eV
response after U correction: -0.036957 1/eV
cluster: band curvature by minimization: 26.4345 eV
cluster: total curvature by minimization: 31.3264 eV
cluster: U by minimization: 4.8919 eV
cluster: U by response: 4.8919 eV
weak hopping used: 0.05 eV
weak hopping: band curvature: 6416.0 eV
weak hopping: band curvature limit: 6400.0 eV
weak hopping: U: 4.6838 eV
weak hopping: U limit: 4.6841 eV
hopping 0.7 eV: band 49.182, total 53.821, U 4.638 eV
hopping 1.0 eV: band 33.039, total 37.646, U 4.607 eV
hopping 1.3 eV: band 27.143, total 31.721, U 4.578 eV
beside vacancy: band 38.895, total 45.095, U 6.200 eV
far from vacancy: band 27.144, total 31.722, U 4.578 eV
beside vacancy, adjacent d levels lowered 1 eV: U: 6.2003 eV
24-cell ring: U: 4.5775 eV
single-site U with probe of +/-0.5 eV: 4.6881 eV
minority spin added, d level 3.0 eV higher: U: 4.5873 eV
cluster with two ligands: U: 4.6841 eV
cluster with six ligands: U: 3.9380 eV
bond 1 percent longer, hopping as length^-3.5: U: 4.6106 eV
tail permittivity 2, on-site kernels fixed: U: 3.3072 eV
tail permittivity 4, on-site kernels fixed: U: 5.3498 eV
model band gap: 4.0000 eV
thermal energy at 1300 K: 0.1120 eV
carrier factor exp(-gap/2kT): 1.76e-08
all good
```
